**Depth sampling and curved sin²ψ plots in side-inclination diffraction**

For stress linear in depth in a thick absorbing film, the reflection centroid reports the strain at depth τ = sin θ cos ψ/(2μ). Here θ is the Bragg angle, ψ the tilt of the diffraction vector from the surface normal, and μ the linear absorption coefficient. The program asserts this result by combining ray paths, tensor elasticity and depth quadrature, and checks the slope and curvature formulas by finite differences. It also asserts the finite-thickness, quadratic-profile, refraction and broad-peak results. For a model 10 µm tungsten film, the sampled depth given by the thick-film formula falls from 1.38 µm at zero tilt to 0.62 µm at sin²ψ = 0.8. A straight-line fit gives −1.79 GPa and leaves a largest strain residual of 60×10⁻⁶. A two-function fit to noise-free simulated data recovers the surface stress of −2.00 GPa and a gradient of 0.199 GPa/µm, against an input of 0.200 GPa/µm.

## Numerical check

```python
"""Depth reported by side-inclination x-ray strain analysis.

Result under test: for stress linear in depth z in a thick absorbing film,
the centroid of a reflection gives the strain at depth
    tau = sin(theta) cos(psi) / (2 mu),
so strain against x = sin(psi)^2 is curved.
theta: Bragg angle; psi: tilt of the diffraction vector from the normal;
mu: absorption coefficient; E, nu: Young modulus and Poisson ratio.
Lengths are in micrometres and stresses in GPa unless a name says otherwise.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq

# Rough typical values for tungsten and copper K-alpha radiation.
wavelength_nm = 0.1541
lattice_nm = 0.3165
mu = 0.33
E, nu = 410.0, 0.28
C11, C12, C44 = 520.0, 205.0, 160.0
fwhm_deg = 0.5
# Chosen film and stress profile.
thickness = 10.0
surface_stress, gradient = -2.0, 0.2
quadratic = 0.01

d0_nm = lattice_nm / np.sqrt(3**2 + 2**2 + 1**2)
theta0 = np.arcsin(wavelength_nm / (2 * d0_nm))
tau0 = np.sin(theta0) / (2 * mu)
nodes, node_weights = np.polynomial.legendre.leggauss(400)


def interval(upper):
    return 0.5 * upper * (nodes + 1), 0.5 * upper * node_weights


def beams(theta, psi, side=True):
    """Unit beam directions in the film frame; outward normal is axis 3."""
    theta = np.atleast_1d(theta)
    m = np.array([np.sin(psi), 0.0, np.cos(psi)])
    if side:
        u = np.array([0.0, 1.0, 0.0])
    else:
        u = np.array([np.cos(psi), 0.0, -np.sin(psi)])
    along = np.outer(np.cos(theta), u)
    across = np.outer(np.sin(theta), m)
    return along - across, along + across


def path_per_depth(theta, psi, side=True):
    k_in, k_out = beams(theta, psi, side)
    return -1 / k_in[:, 2] + 1 / k_out[:, 2]


def tensor_strain(stress, psi, poisson=nu):
    """Hooke's law for equibiaxial stress, projected on the plane normal."""
    stress = np.atleast_1d(stress)
    s = stress[:, None, None] * np.diag([1.0, 1.0, 0.0])
    trace = np.trace(s, axis1=1, axis2=2)
    strain = ((1 + poisson) * s
              - poisson * trace[:, None, None] * np.eye(3)) / E
    m = np.array([np.sin(psi), 0.0, np.cos(psi)])
    return np.einsum('i,nij,j->n', m, strain, m)


def linear_stress(z):
    return surface_stress + gradient * z


def thick_reading(psi, profile=linear_stress, poisson=nu):
    """Absorption-weighted mean strain of a very thick film."""
    rate = mu * path_per_depth(theta0, psi)[0]
    z, dz = interval(45 / rate)
    w = dz * np.exp(-rate * z)
    return np.sum(w * tensor_strain(profile(z), psi, poisson)) / np.sum(w)


def formula_reading(x):
    stress = surface_stress + gradient * tau0 * np.sqrt(1 - x)
    return ((1 + nu) * x - 2 * nu) * stress / E


def formula_slope_stress(x):
    factor = (2 - 3 * x + 2 * nu / (1 + nu)) / (2 * np.sqrt(1 - x))
    return surface_stress + gradient * tau0 * factor


def formula_curvature(x):
    bracket = (1 + nu) * (4 - 3 * x) - 2 * nu
    return -gradient * tau0 * bracket / (4 * E * (1 - x)**1.5)


def forward_reading(psi):
    """Finite film; each layer has its own Bragg angle, path and intensity."""
    z, dz = interval(thickness)
    strain = tensor_strain(linear_stress(z), psi)
    theta = np.arcsin(wavelength_nm / (2 * d0_nm * (1 + strain)))
    k_in, _ = beams(theta, psi)
    lorentz_polar = ((1 + np.cos(2 * theta)**2)
                     / (np.sin(theta)**2 * np.cos(theta)))
    w = dz * lorentz_polar / (-k_in[:, 2])
    w = w * np.exp(-mu * z * path_per_depth(theta, psi))
    two_theta = np.sum(w * 2 * theta) / np.sum(w)
    return wavelength_nm / (2 * d0_nm * np.sin(two_theta / 2)) - 1


def maximum_depth(ratio):
    """Depth over tau given by the maximum of the broadened peak.
    ratio: Gaussian standard deviation over exponential strain width."""
    t, dt = interval(40.0)

    def slope(u):
        gauss = np.exp(-(t - u)**2 / (2 * ratio**2))
        return np.sum(dt * np.exp(-t) * (t - u) * gauss)
    return brentq(slope, 0.0, 5.0)


def tilt(x):
    return np.arcsin(np.sqrt(x))


# Reported depth, found from ray paths and quadrature.
for x in (0.0, 0.2, 0.5, 0.8):
    psi = tilt(x)
    tau = np.sin(theta0) * np.cos(psi) / (2 * mu)
    at_tau = tensor_strain(linear_stress(tau), psi)[0]
    assert abs(thick_reading(psi) - at_tau) < 1e-11
    assert abs(thick_reading(psi) - formula_reading(x)) < 1e-11
    assert abs(thick_reading(-psi) - thick_reading(psi)) < 1e-12

# Tilting inside the diffraction plane gives another depth.
psi45 = np.pi / 4
tau_in_plane = 1 / (mu * path_per_depth(theta0, psi45, side=False)[0])
expected = ((np.sin(theta0)**2 - np.sin(psi45)**2)
            / (2 * mu * np.sin(theta0) * np.cos(psi45)))
assert np.isclose(tau_in_plane, expected, rtol=1e-10)
assert abs(tau_in_plane / (tau0 * np.cos(psi45)) - 1) > 0.1

# Slope and curvature by finite differences of the quadrature.
h = 1e-3


def differences(x, profile=linear_stress, poisson=nu):
    low, mid, high = [thick_reading(tilt(v), profile, poisson)
                      for v in (x - h, x, x + h)]
    return (high - low) / (2 * h), (high - 2 * mid + low) / h**2


for x in (0.01, 0.4, 0.8):
    slope, curvature = differences(x)
    assert np.isclose(slope * E / (1 + nu), formula_slope_stress(x),
                      rtol=1e-4)
    assert np.isclose(curvature, formula_curvature(x), rtol=1e-3)
    flat = differences(x, lambda z: surface_stress + 0 * z)[1]
    assert abs(flat) < 1e-4 * abs(curvature)
for poisson in (-0.5, 0.0, 0.3, 0.5):
    for x in (0.05, 0.5, 0.95):
        assert differences(x, linear_stress, poisson)[1] < 0
        falling = differences(x, lambda z: -2 - gradient * z, poisson)[1]
        assert falling > 0

# Strain-free tilt, for a strongly nonlinear profile as well.
psi_free = tilt(2 * nu / (1 + nu))
assert abs(thick_reading(psi_free)) < 1e-12
assert abs(thick_reading(psi_free, lambda z: np.cos(z))) < 1e-12

# A quadratic term is not reported at depth tau.
extra_strain = (thick_reading(0.0, lambda z: quadratic * z**2)
                - tensor_strain(quadratic * tau0**2, 0.0)[0])
extra_stress = extra_strain / tensor_strain(1.0, 0.0)[0]
assert np.isclose(extra_stress, quadratic * tau0**2, rtol=1e-8)

# Finite thickness.
z, dz = interval(thickness)
w = dz * np.exp(-z / tau0)
finite_depth = np.sum(w * z) / np.sum(w)
assert np.isclose(finite_depth,
                  tau0 - thickness / np.expm1(thickness / tau0), rtol=1e-10)

# Maximum against centroid, for one spectral line and a very thick film.
assert np.isclose(1 - maximum_depth(20.0), 1 / 20.0**2, rtol=0.05)
assert maximum_depth(0.2) < 0.5
broadening = (np.radians(fwhm_deg) / np.sqrt(8 * np.log(2))
              / (2 * np.tan(theta0)))


def maximum_result(x):
    width = abs(((1 + nu) * x - 2 * nu) / E * gradient
                * tau0 * np.sqrt(1 - x))
    u = maximum_depth(broadening / width)
    return width, u, width * (1 - u)


# Refraction, with free-electron response and no dispersion correction.
radius_nm = physical_constants['classical electron radius'][0] * 1e9
electron_density = 2 * 74 / lattice_nm**3
delta = radius_nm * wavelength_nm**2 * electron_density / (2 * np.pi)
offsets = []
for x in (0.0, 0.8):
    k_in, k_out = [b[0] for b in beams(theta0, tilt(x))]
    outside = np.linalg.norm(k_out - k_in)
    inner_in, inner_out = k_in.copy(), k_out.copy()
    inner_in[2] = -np.sqrt((1 - delta)**2 - k_in[0]**2 - k_in[1]**2)
    inner_out[2] = np.sqrt((1 - delta)**2 - k_out[0]**2 - k_out[1]**2)
    offsets.append(np.linalg.norm(inner_out - inner_in) / outside - 1)
assert abs(offsets[0] - offsets[1]) < 1e-11
assert np.isclose(offsets[0], -delta / np.sin(theta0)**2, rtol=1e-3)

# Simulated measurement, straight-line fit and recovery of the profile.
xs = np.linspace(0.0, 0.8, 9)
data = np.array([forward_reading(tilt(x)) for x in xs])
model = formula_reading(xs)
deviation = np.max(np.abs(data - model))
line = np.polyfit(xs, data, 1)
line_stress = line[0] * E / (1 + nu)
residual = np.max(np.abs(data - np.polyval(line, xs)))
assert deviation < 1e-5 and residual > 5 * deviation
elastic = ((1 + nu) * xs - 2 * nu) / E
design = np.column_stack([elastic, elastic * tau0 * np.sqrt(1 - xs)])
found = np.linalg.lstsq(design, data, rcond=None)[0]
assert np.isclose(found[0], surface_stress, rtol=0.02)
assert np.isclose(found[1], gradient, rtol=0.05)

print(f"wavelength = {wavelength_nm:.4f} nm")
print(f"lattice parameter = {lattice_nm:.4f} nm")
print(f"unstrained 321 spacing = {d0_nm:.5f} nm")
print(f"Bragg angle theta = {np.degrees(theta0):.2f} deg")
print(f"sin(theta) = {np.sin(theta0):.4f}")
print(f"absorption coefficient = {mu:.2f} 1/um")
print(f"Young modulus = {E:.0f} GPa; Poisson ratio = {nu:.2f}")
print(f"film thickness = {thickness:.1f} um")
print(f"surface stress = {surface_stress:.2f} GPa")
print(f"stress gradient = {gradient:.2f} GPa/um")
print(f"tau at psi=0 = {tau0:.4f} um = {1000 * tau0:.0f} nm")
print(f"thickness/tau at psi=0 = {thickness / tau0:.2f}")
print(f"strain-free tilt = {np.degrees(psi_free):.2f} deg")
print("columns: sin^2(psi), psi/deg, tau/um, stress at tau/GPa,")
print("         formula strain/1e-6, forward strain/1e-6")
for i in range(0, 9, 2):
    tau = tau0 * np.sqrt(1 - xs[i])
    print(f"{xs[i]:.1f} {np.degrees(tilt(xs[i])):6.2f} {tau:.4f} "
          f"{linear_stress(tau):.4f} {1e6 * model[i]:9.1f} "
          f"{1e6 * data[i]:9.1f}")
print(f"largest forward-formula difference = {1e6 * deviation:.2f} e-6")
for x in (0.0, 0.8):
    print(f"thick-film local slope stress at sin^2(psi)={x:.1f}: "
          f"{formula_slope_stress(x):.4f} GPa")
    print(f"thick-film curvature at sin^2(psi)={x:.1f}: "
          f"{1e6 * formula_curvature(x):.1f} e-6")
slope_depth = (formula_slope_stress(0.0) - surface_stress) / gradient
print(f"depth matching thick-film local slope at psi=0 = {slope_depth:.4f} um")
print(f"straight-line stress = {line_stress:.4f} GPa")
print(f"largest line residual = {1e6 * residual:.1f} e-6 strain")
residual_deg = np.degrees(2 * np.tan(theta0) * residual)
print(f"same residual in 2theta = {residual_deg:.4f} deg")
print(f"recovered surface stress = {found[0]:.4f} GPa")
print(f"recovered gradient = {found[1]:.4f} GPa/um")
print(f"side-tilt depth at 45 deg = {tau0 * np.cos(psi45):.4f} um")
print(f"in-plane-tilt depth at 45 deg = {tau_in_plane:.4f} um")
print(f"finite-thickness depth loss at psi=0 = "
      f"{1000 * (tau0 - finite_depth):.2f} nm")
print(f"refraction decrement delta = {1e6 * delta:.1f} e-6")
print(f"refraction strain offset = {1e6 * offsets[0]:.1f} e-6")
print(f"cubic constants C11, C12, C44 = {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"Zener anisotropy ratio = {2 * C44 / (C11 - C12):.3f}")
print(f"quadratic stress coefficient = {quadratic:.3f} GPa/um^2")
print(f"its thick-film excess reading at psi=0 = {extra_stress:.4f} GPa")
print(f"single-line Gaussian broadening FWHM in 2theta = {fwhm_deg:.2f} deg")
print(f"broadening standard deviation = {1e6 * broadening:.1f} e-6 strain")
for x in (0.0, 0.8):
    width, u, shift = maximum_result(x)
    print(f"sin^2(psi)={x:.1f}: gradient width = {1e6 * width:.1f} e-6 strain")
    print(f"  thick-film peak-maximum depth/tau = {u:.3f}; "
          f"maximum-centroid distance = {1e6 * shift:.1f} e-6 strain")
print("PASS")
```

Output:

```
wavelength = 0.1541 nm
lattice parameter = 0.3165 nm
unstrained 321 spacing = 0.08459 nm
Bragg angle theta = 65.63 deg
sin(theta) = 0.9109
absorption coefficient = 0.33 1/um
Young modulus = 410 GPa; Poisson ratio = 0.28
film thickness = 10.0 um
surface stress = -2.00 GPa
stress gradient = 0.20 GPa/um
tau at psi=0 = 1.3801 um = 1380 nm
thickness/tau at psi=0 = 7.25
strain-free tilt = 41.41 deg
columns: sin^2(psi), psi/deg, tau/um, stress at tau/GPa,
         formula strain/1e-6, forward strain/1e-6
0.0   0.00 1.3801 -1.7240    2354.7    2356.0
0.2  26.57 1.2344 -1.7531    1299.9    1300.2
0.4  39.23 1.0690 -1.7862     209.1     209.1
0.6  50.77 0.8729 -1.8254    -926.1    -926.1
0.8  63.43 0.6172 -1.8766   -2123.7   -2123.6
largest forward-formula difference = 1.31 e-6
thick-film local slope stress at sin^2(psi)=0.0: -1.6636 GPa
thick-film curvature at sin^2(psi)=0.0: -767.5 e-6
thick-film local slope stress at sin^2(psi)=0.8: -1.9884 GPa
thick-film curvature at sin^2(psi)=0.8: -2800.0 e-6
depth matching thick-film local slope at psi=0 = 1.6820 um
straight-line stress = -1.7897 GPa
largest line residual = 59.8 e-6 strain
same residual in 2theta = 0.0151 deg
recovered surface stress = -1.9991 GPa
recovered gradient = 0.1987 GPa/um
side-tilt depth at 45 deg = 0.9759 um
in-plane-tilt depth at 45 deg = 0.7756 um
finite-thickness depth loss at psi=0 = 7.14 nm
refraction decrement delta = 49.7 e-6
refraction strain offset = -59.9 e-6
cubic constants C11, C12, C44 = 520, 205, 160 GPa
Zener anisotropy ratio = 1.016
quadratic stress coefficient = 0.010 GPa/um^2
its thick-film excess reading at psi=0 = 0.0190 GPa
single-line Gaussian broadening FWHM in 2theta = 0.50 deg
broadening standard deviation = 839.4 e-6 strain
sin^2(psi)=0.0: gradient width = 377.0 e-6 strain
  thick-film peak-maximum depth/tau = 0.875; maximum-centroid distance = 47.0 e-6 strain
sin^2(psi)=0.8: gradient width = 139.7 e-6 strain
  thick-film peak-maximum depth/tau = 0.975; maximum-centroid distance = 3.5 e-6 strain
PASS
```
